# Critical cooling rate of a small volume: correction for the size of the nucleus

## Statement

A melt fills a cube of edge $L$, volume $V=L^3$ and wall area $A=6L^2$. It is cooled at a constant rate $q>0$ from its melting temperature $T_m$ to a final temperature $T_f$. The *glass yield* is the probability that no crystal nucleus forms on the way. The premises are:

1. The temperature is uniform, the nucleation rate is set by the instantaneous temperature, and nucleation events in disjoint regions of space and time are independent.
2. Nucleation is homogeneous: the wall starts no nuclei. A nucleus is a sphere of critical radius $r^*(T)$, and in an unbounded melt nuclei form at the rate $I(T)$ per unit volume.
3. Every point of the cube serves as the centre of a nucleus at the rate $I(T)$.

A yield of at least $P$, with $0<P<1$, then requires $q\ge q_0$, where

$$
q_0=\frac{VK}{\ln(1/P)},\qquad K=\int_{T_f}^{T_m} I(T)\,dT. \tag{1}
$$

The assumption examined here is premise 3, which lets a sphere of finite radius be centred arbitrarily close to the wall. It is replaced by a **fitting condition**: a point serves as a centre at the rate $I(T)$ if the critical sphere around it lies inside the cube, and at zero rate otherwise. Premises 1 and 2 are kept.

Define the average of a function $G(T)$ over the quench, weighted by the nucleation rate, and with it the mean $\bar r$ and variance $s^2$ of the critical radius, both taken to be finite:

$$
\langle G\rangle=\frac1K\int_{T_f}^{T_m}G(T)\,I(T)\,dT,\qquad \bar r=\langle r^*\rangle,\qquad s^2=\langle (r^*-\bar r)^2\rangle .
$$

The critical cooling rate becomes $q_c=f\,q_0$, and the factor $f$ has three properties.

**First correction.** The leading term is proportional to the ratio of wall area to volume, since $6\bar r/L=A\bar r/V$:

$$
f=1-\frac{6\bar r}{L}+\rho,\qquad 0\le\rho\le\frac{12(\bar r^2+s^2)}{L^2}. \tag{2}
$$

**Shortened edge.** For $L>2\bar r$, replacing $L$ by $L-2\bar r$ in (1) leaves an error bounded by the variance:

$$
0\le f-\left(1-\frac{2\bar r}{L}\right)^3\le\frac{12s^2}{L^2}. \tag{3}
$$

**Scaling exponent.** Wherever $f>0$, the local exponent of the volume law exceeds the value 1 given by (1):

$$
\nu\equiv\frac{d\ln q_c}{d\ln V}=1+\frac{2\bar r}{L}+O(L^{-2}). \tag{4}
$$

## Where the assumption enters

Let $J(\mathbf x,T)$ be the rate per unit volume at which nuclei centred at $\mathbf x$ form. Divide the cube and the cooling time into small elements $d^3x\,dt$. An element stays empty with probability $1-J\,d^3x\,dt$, and by premise 1 these probabilities multiply. The logarithm of the product is a sum that tends to $-\int J\,d^3x\,dt$ as the elements shrink. With $dt=-dT/q$, the yield is

$$
Y(q)=e^{-N},\qquad N=\frac1q\int_{T_f}^{T_m}dT\int_V J(\mathbf x,T)\,d^3x, \tag{5}
$$

where $N$ is the expected number of nucleation events.

Premise 3 enters at the next step, where it sets the inner integral equal to $VI(T)$. Then $N=VK/q$. The yield rises with $q$, and solving $Y=P$ gives (1). The proportionality $q_0\propto V$ thus comes from the inner integral, while (5) itself holds under the fitting condition as well.

## Proof of the correction

A sphere of radius $r^*$ lies inside the cube when its centre is at least $r^*$ from each of the six faces. The admissible centres fill a cube of edge $L-2r^*$ if $2r^*<L$, and there are none if $2r^*>L$. Write $\xi=2r^*(T)/L$ and let $(y)_+$ denote the larger of $y$ and 0. Then

$$
\int_V J\,d^3x=V\,I(T)\,g(\xi),\qquad g(\xi)=(1-\xi)_+^3 .
$$

Substitution in (5) gives $N=VK\langle g\rangle/q$, so that $Y=P$ is reached at $q_c=fq_0$ with

$$
f=\left\langle\left(1-\frac{2r^*}{L}\right)_+^3\right\rangle . \tag{6}
$$

The factor $f$ is less than 1 and does not depend on $P$. A cube cooled at the uncorrected rate $q_0$ has $N=f\ln(1/P)$, so its yield is $P^f$, which exceeds $P$.

The function $g$ has the continuous second derivative $g''=6(1-\xi)_+$, which lies between 0 and 6 for $\xi\ge0$. Taylor's theorem with the Lagrange remainder therefore gives, for any $\xi\ge0$ and any expansion point $a\ge0$,

$$
0\le g(\xi)-g(a)-g'(a)(\xi-a)\le 3(\xi-a)^2. \tag{7}
$$

This inequality includes the temperatures at which the nucleus does not fit at all. It survives averaging because the weight $I(T)$ is non-negative.

Take first $a=0$, where $g=1$ and $g'=-3$. The average of (7) reads $0\le f-1+3\langle\xi\rangle\le3\langle\xi^2\rangle$. With $\langle\xi\rangle=2\bar r/L$ and $\langle\xi^2\rangle=4(\bar r^2+s^2)/L^2$, this is (2). To first order the wall removes a layer of thickness $\bar r$ from the volume in which nuclei can be centred.

Take next $a=\langle\xi\rangle$. The linear term averages to zero and the right side averages to $12s^2/L^2$, which proves (3).

For the exponent, (1) and (6) give $q_c\propto\langle(L-2r^*)_+^3\rangle$, with a weight that does not depend on $L$. Since $d\ln V=3\,dL/L$,

$$
\nu=\frac{\langle(1-\xi)_+^2\rangle}{\langle(1-\xi)_+^3\rangle}. \tag{8}
$$

The numerator exceeds the denominator because $(1-\xi)^2>(1-\xi)^3$ for $0<\xi<1$, so $\nu>1$. The numerator is $1-2\langle\xi\rangle+O(L^{-2})$ and the denominator is $1-3\langle\xi\rangle+O(L^{-2})$. Their ratio is $1+\langle\xi\rangle+O(L^{-2})$, which is (4).

## Size in a model antimony cell

Represent antimony confined in a nanoscale cube by a model melt that obeys classical nucleation theory. Let $u=1-T/T_m$ be the relative undercooling. The free energy gained per unit volume of crystal is taken as $\Delta h\,u$, with a constant heat of fusion $\Delta h$ per unit volume, and the crystal–melt interface has a constant free energy $\sigma$ per unit area. A crystalline sphere of radius $r$ costs

$$
\Delta G(r)=-\frac{4\pi}{3}r^3\,\Delta h\,u+4\pi r^2\sigma .
$$

Setting $d\Delta G/dr=0$ gives the critical radius and the barrier:

$$
r^*=\frac{2\sigma}{\Delta h\,u},\qquad \Delta G^*=\frac{B}{u^2},\qquad B=\frac{16\pi\sigma^3}{3\,\Delta h^2}.
$$

With a constant prefactor $I_0$, an activation energy $E$ for atomic attachment and the Boltzmann constant $k_B$, the model rate is

$$
I=I_0\exp\left[-\frac{E+B/u^2}{k_BT_m(1-u)}\right]. \tag{9}
$$

As $u\to0$ the radius diverges as $1/u$, but $I$ vanishes faster than any power of $u$, so $\bar r$ and $s$ are finite. The prefactor cancels from every average and hence from $f$ and $\nu$. Differentiating the exponent shows that $I$ peaks where $Eu^3=B(2-3u)$. The left side rises and the right side falls with $u$, so there is a single root, between 0 and 2/3.

The assumed parameters are $T_m$ = 900 K, $\Delta h$ = 1000 J/cm³, $\sigma$ = 0.1 J/m², $E$ = 0.6 eV and $I_0$ = 10⁴² m⁻³ s⁻¹. The numbers that follow belong to this model and are not measured properties of antimony. The quench ends at $T_f$ = 300 K, and the target yield is $P$ = 0.9.

The rate peaks at 478 K, where $r^*$ = 0.426 nm. Numerical integration with (9) gives $K$ = 5.68 × 10³² K m⁻³ s⁻¹, $\bar r$ = 0.428 nm and $s$ = 0.050 nm. In the table, $q_0$ comes from (1), $f$ from (6) and $\nu$ from (8).

| $L$ (nm) | $q_0$ (K/s) | $1-6\bar r/L$ | $(1-2\bar r/L)^3$ | $f$ | $\nu$ |
|---|---|---|---|---|---|
| 3 | 1.45 × 10⁸ | 0.143 | 0.365 | 0.367 | 1.394 |
| 5 | 6.73 × 10⁸ | 0.486 | 0.569 | 0.570 | 1.205 |
| 10 | 5.39 × 10⁹ | 0.743 | 0.764 | 0.765 | 1.093 |
| 50 | 6.73 × 10¹¹ | 0.949 | 0.949 | 0.949 | 1.017 |

For the cube of edge 5 nm the first correction is $6\bar r/L$ = 0.514. The remainder is $\rho$ = 0.084, within the bound 0.089 set by (2). The shortened-edge form falls short of $f$ by 0.0010, within the bound 0.0012 set by (3). The critical cooling rate drops from 6.73 × 10⁸ K/s to 3.84 × 10⁸ K/s, a reduction of 43%. Cooling this cube at $q_0$ gives a yield of 0.942 in place of 0.9.

Shrinking the edge from 50 nm to 5 nm lowers $q_0$ by the volume ratio, 1000, and lowers $q_c$ by a factor of 1666. By (2), $1-f\le6\bar r/L$, so the correction stays within a fraction $\varepsilon$ of $q_0$ whenever $L\ge6\bar r/\varepsilon$. For $\varepsilon$ = 0.1, the model cell meets this condition at edges of 25.7 nm and above.